# Diffuse streaks and sharp reflections from random close-packed stacking faults: test program

```python
# Diffraction from randomly stacked close-packed layers.
# Result under test: rods with h-k divisible by 3 do not depend on stacking;
# on all other rods the mean intensity per layer, divided by |F|^2, is
#   S = 3 w e / (e^2 (1 + 2 cos theta)^2 + 4 w^2 sin^2 theta),  e = 1 - w.
# w: probability that the lateral shift reverses from one layer to the next
#    (w = 0 is cubic 3C, w = 1 is hexagonal 2H)
# theta = 2 pi l = q_z d, d: layer spacing, F: form factor of one layer
# Q_m: mean relative phase of two layers m apart
# Lengths are in nm and wave numbers in 1/nm.
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.special import voigt_profile
from scipy.constants import degree

rng = np.random.default_rng(12)
OMEGA = np.exp(2j * np.pi / 3)


def streak(theta, w):
    e = 1 - w
    return 3*w*e / (e**2*(1 + 2*np.cos(theta))**2 + 4*w**2*np.sin(theta)**2)


def correlations(w, count):
    q = np.empty(count)
    q[0], q[1] = 1.0, -0.5
    for m in range(2, count):
        q[m] = -(1 - w)*q[m-1] - (1 - 2*w)*q[m-2]
    return q


def finite_streak(theta, q):
    n = len(q)
    m = np.arange(1, n)
    return 1 + 2*np.sum((1 - m/n)*q[1:]*np.cos(m*theta))


def fwhm(func, peak, reach):
    half = func(peak)/2
    right = brentq(lambda t: func(t) - half, peak, peak + reach, xtol=1e-14)
    left = brentq(lambda t: func(t) - half, peak - reach, peak, xtol=1e-14)
    return right - left


# Rough GaN parameters and the parameters of the example
a, c, u = 0.319, 0.519, 0.377
d = c/2
fault_density = 0.05
e = fault_density*d
w = 1 - e
Z_GA, Z_N = 31, 7


def layer_factor(l, internal=u):
    return Z_GA + Z_N*np.exp(2j*np.pi*l*2*internal)


# Test: explicit atoms, selection rule for stacking-independent rods
def atom_intensity(h, k, l, stack, cells=4):
    x, y, j = np.meshgrid(np.arange(cells), np.arange(cells),
                          np.arange(len(stack)), indexing="ij")
    p = np.asarray(stack)[j]
    plane = h*(x + 2*p/3) + k*(y + p/3)
    ga = np.exp(2j*np.pi*(plane + l*j)).sum()
    nitrogen = np.exp(2j*np.pi*(plane + l*(j + 2*u))).sum()
    return abs(Z_GA*ga + Z_N*nitrogen)**2


cubic = np.arange(12) % 3
hexagonal = np.arange(12) % 2
random_stack = np.cumsum(rng.choice([-1, 1], 12)) % 3
sharp_rods = 0
for h, k in itertools.product(range(-3, 4), repeat=2):
    spread = 0.0
    for l in (0.0, 0.17, 0.5, 1.0):
        values = [atom_intensity(h, k, l, s)
                  for s in (cubic, hexagonal, random_stack)]
        spread = max(spread, max(values) - min(values))
        if (h - k) % 3 == 0:
            direct = abs(np.exp(2j*np.pi*l*np.arange(12)).sum())**2
            expected = 4**4*abs(layer_factor(l))**2*direct
            assert np.allclose(values, expected, rtol=1e-9, atol=1e-5)
    independent = spread < 1e-4
    assert independent == ((h - k) % 3 == 0)
    sharp_rods += independent
assert atom_intensity(1.25, 0, 0.3, random_stack) < 1e-5
# odd wurtzite indices on these rods (half-integer l) are absent
assert atom_intensity(1, 1, 0.5, random_stack) < 1e-5

# Test: exact average over all short stackings
layers = 10
for probability in (0.1, 0.5, 0.87):
    q_short = correlations(probability, layers)
    for difference in (1, 2):
        for theta in (0.0, 0.7, 2.1, np.pi):
            mean = 0.0
            for steps in itertools.product((-1, 1), repeat=layers - 1):
                steps = np.array(steps)
                reversals = np.count_nonzero(steps[1:] != steps[:-1])
                weight = 0.5*probability**reversals
                weight *= (1 - probability)**(layers - 2 - reversals)
                p = np.concatenate(([0], np.cumsum(steps)))
                phase = theta*np.arange(layers) - 2*np.pi*p*difference/3
                mean += weight*abs(np.exp(1j*phase).sum())**2/layers
            assert abs(mean - finite_streak(theta, q_short)) < 1e-10

# Test: closed form against long correlation sums; roots; conserved weight
for probability in (0.05, 0.3, 0.5, 0.9, w):
    q_long = correlations(probability, 8000)
    m = np.arange(1, 8000)
    for theta in (0.0, 0.9, 2.0, 2.2, np.pi):
        total = 1 + 2*np.sum(q_long[1:]*np.cos(m*theta))
        assert abs(total/streak(theta, probability) - 1) < 1e-7
    grid = 2*np.pi*np.arange(100000)/100000
    assert abs(np.mean(streak(grid, probability)) - 1) < 1e-8


def roots(probability):
    root = np.sqrt(complex(probability**2 + 6*probability - 3))
    return np.array([-(1-probability) + root, -(1-probability) - root])/2


for probability in np.linspace(0.01, 0.99, 99):
    hop = np.array([[1-probability, probability],
                    [probability, 1-probability]])
    eigen = np.linalg.eigvals(hop @ np.diag([OMEGA, OMEGA.conj()]))
    for value in roots(probability):
        assert min(abs(eigen - value)) < 1e-7
    assert max(abs(eigen)) < 1

# Test: simulated long stacks with the example's fault probability
n_long, samples = 4096, 300
turn = np.where(rng.random((samples, n_long - 2)) < w, -1, 1)
first = rng.choice([-1, 1], (samples, 1))
steps = np.concatenate((first, first*np.cumprod(turn, axis=1)), axis=1)
p = np.concatenate((np.zeros((samples, 1)), np.cumsum(steps, axis=1)), axis=1)
power = abs(np.fft.fft(np.exp(2j*np.pi*p/3), axis=1))**2/n_long
taper = (1 - np.arange(n_long)/n_long)*correlations(w, n_long)
expected = 2*np.fft.fft(taper).real - 1
deviations = []
for center in (0, n_long//2):
    bins = (center + np.arange(-8, 9)) % n_long
    sample = power[:, bins].mean(axis=1)
    error = sample.std(ddof=1)/np.sqrt(samples)
    deviations.append((sample.mean() - expected[bins].mean())/error)
assert max(np.abs(deviations)) < 5

# Test: near-cubic width, peak position and merging
small = 0.01
width_cubic = fwhm(lambda t: streak(t, small), 2*np.pi/3, 0.5)
assert abs(width_cubic/(2*small/(1-small)) - 1) < 0.01
fine = np.linspace(0, np.pi, 400001)


def peak_angle(probability):
    ratio = probability/(1 - probability)
    return np.arccos(-0.5/(1 - ratio**2))


for probability in (0.1, 0.3, 0.4):
    found = fine[np.argmax(streak(fine, probability))]
    assert abs(found - peak_angle(probability)) < 2e-5
merge = np.sqrt(2) - 1
assert fine[np.argmax(streak(fine, merge - 0.002))] < np.pi - 0.01
assert fine[np.argmax(streak(fine, merge + 0.002))] == fine[-1]

# Test: ordered 4H stays sharp although half its layers are hexagonal
peaks_4h = []
for n in (240, 480):
    position = np.concatenate(([0], np.cumsum(np.tile([1, 1, -1, -1], n//4))))
    amplitude = np.fft.fft(OMEGA**position[:n])
    peaks_4h.append(np.max(abs(amplitude)**2)/n)
assert abs(peaks_4h[1]/peaks_4h[0] - 2) < 1e-9
random_peak = np.max(streak(fine, 0.5))

# Example: peak widths, shares and correlation lengths
width_even = fwhm(lambda t: streak(t, w), 0.0, np.pi/2)/d
width_odd = fwhm(lambda t: streak(t, w), np.pi, np.pi/2)/d
assert abs(width_even/(3*fault_density) - 1) < 0.03
assert abs(width_odd/fault_density - 1) < 0.03
height_even, height_odd = streak(0.0, w), streak(np.pi, w)
assert abs(height_odd/height_even - 9) < 1e-9
middle = (np.arange(200000) + 0.5)*np.pi/200000
profile = streak(middle, w)
share_even = profile[middle < np.pi/2].sum()/profile.sum()
assert abs(share_even - 0.25) < 0.01
lam = roots(w).real
lengths = -d/np.log(np.abs(lam))

# Neglected: finite coherent length along c
coherent = 1000.0
n_coherent = int(round(coherent/d))
index = np.arange(n_coherent)
width_size = fwhm(lambda t: abs(np.exp(1j*t*index).sum())**2,
                  0.0, 2*np.pi/n_coherent)/d
q_coherent = correlations(w, n_coherent)
width_odd_size = fwhm(lambda t: finite_streak(t, q_coherent), np.pi, 0.1)/d

# Neglected: mosaic tilt moves an in-plane wave vector along c*
tilt = 0.2
g10 = 4*np.pi/(np.sqrt(3)*a)
g11 = np.sqrt(3)*g10
mosaic10, mosaic11 = g10*tilt*degree, g11*tilt*degree
sigma = mosaic10/(2*np.sqrt(2*np.log(2)))
width_odd_mosaic = fwhm(lambda x: voigt_profile(x, sigma, width_odd/2), 0, 1)
width_even_mosaic = fwhm(lambda x: voigt_profile(x, sigma, width_even/2), 0, 1)


# Neglected: I2 faults, each one flipped shift in the 2H sequence
def streak_with_flips(theta, probability, flip):
    hop = np.array([[1-probability, probability],
                    [probability, 1-probability]])
    mean_phase = (1-flip)*OMEGA + flip*OMEGA.conj()
    matrix = hop @ np.diag([mean_phase, mean_phase.conj()])
    solution = np.linalg.solve(np.eye(2) - np.exp(1j*theta)*matrix, np.ones(2))
    return 2*solution.mean().real - 1


i2_density = 0.005
flip = i2_density*d
for center in (0.0, np.pi):
    only_i2 = fwhm(lambda t: streak_with_flips(t, 1.0, flip), center, 1.0)/d
    assert abs(only_i2/(3*i2_density) - 1) < 0.01
width_odd_i2 = fwhm(lambda t: streak_with_flips(t, w, flip), np.pi, 1.0)/d
width_even_i2 = fwhm(lambda t: streak_with_flips(t, w, flip), 0.0, 1.0)/d

# Neglected: extra layer spacing at each fault, at l = 1 on a sharp rod
extra = 0.0005
phi = 2*np.pi*extra/d
mu = 1 - e + e*np.exp(1j*phi)


def spacing_profile(theta):
    z = mu*np.exp(1j*theta)
    return ((1 + z)/(1 - z)).real


width_spacing = fwhm(spacing_profile, -np.angle(mu), 1e-4)/d
assert abs(width_spacing/(fault_density*(1-e)*phi**2) - 1) < 0.01

# Neglected: internal bond position, form-factor slope, thermal motion
u_cubic = 0.375
f_hex, f_cub = layer_factor(1.0), layer_factor(1.0, u_cubic)
diffuse_share = e*(1-e)*abs(f_cub - f_hex)**2/abs((1-e)*f_hex + e*f_cub)**2
half_l = width_even*d/(4*np.pi)
slope = abs(layer_factor(1+half_l)/layer_factor(1-half_l))**2 - 1
thermal = 0.007
g101 = np.hypot(g10, 2*np.pi/c)
thermal_loss = 1 - np.exp(-(g101*thermal)**2)

print(f"GaN a, c (rough): {a:.3f}, {c:.3f} nm; u = {u:.3f}")
print(f"layer spacing d: {d:.4f} nm")
print(f"I1 fault density: {fault_density:.3f} 1/nm = {fault_density*1e7:.1e} 1/cm")
print(f"mean fault separation: {1/fault_density:.1f} nm")
print(f"fault probability per layer e: {e:.6f}")
print(f"reversal probability w: {w:.6f}")
print(f"rods tested: 49; stacking-independent: {sharp_rods}")
print(f"roots lambda: {lam[0]:.6f}, {lam[1]:.6f}")
print(f"correlation lengths (even, odd L): {lengths[0]:.2f}, {lengths[1]:.2f} nm")
print(f"S at even L: {height_even:.2f}; at odd L: {height_odd:.2f}")
print(f"height ratio odd/even: {height_odd/height_even:.3f}")
print(f"S midway between peaks: {streak(np.pi/2, w):.5f}")
print(f"FWHM even L: {width_even:.5f} 1/nm")
print(f"FWHM odd L: {width_odd:.5f} 1/nm")
print(f"intensity share near even L: {share_even:.4f}")
print(f"intensity share near odd L: {1-share_even:.4f}")
print(f"simulation deviations: {deviations[0]:.2f}, {deviations[1]:.2f} std errors")
print(f"near-cubic w = {small}: FWHM in theta {width_cubic:.5f} rad")
print(f"cubic side w = 0.1: peak at l = {peak_angle(0.1)/(2*np.pi):.5f}")
print(f"cubic peaks merge at w = {merge:.5f}")
print(f"fully random w = 0.5: largest S = {random_peak:.3f}")
print(f"ordered 4H, 240 and 480 layers: S = {peaks_4h[0]:.1f}, {peaks_4h[1]:.1f}")
print(f"coherent length (rough): {coherent:.0f} nm, {n_coherent} layers")
print(f"size FWHM of a sharp reflection: {width_size:.5f} 1/nm")
print(f"odd-L FWHM with finite size: {width_odd_size:.5f} 1/nm")
print(f"mosaic tilt FWHM (rough): {tilt:.2f} degree")
print(f"in-plane wave vectors 10, 11: {g10:.3f}, {g11:.3f} 1/nm")
print(f"mosaic FWHM along c*, rod 10: {mosaic10:.5f} 1/nm")
print(f"mosaic FWHM along c*, rod 11: {mosaic11:.5f} 1/nm")
print(f"odd-L FWHM with mosaic: {width_odd_mosaic:.5f} 1/nm")
print(f"even-L FWHM with mosaic: {width_even_mosaic:.5f} 1/nm")
print(f"angular streak FWHM at 10.0: {width_even/g10/degree:.4f} degree")
print(f"assumed I2 density: {i2_density:.4f} 1/nm")
print(f"odd-L FWHM with I2: {width_odd_i2:.5f} 1/nm")
print(f"even-L FWHM with I2: {width_even_i2:.5f} 1/nm")
print(f"assumed extra spacing at a fault: {extra:.4f} nm")
print(f"its FWHM on sharp rod at L = 2: {width_spacing:.3e} 1/nm")
print(f"assumed u in cubic layers: {u_cubic:.3f}")
print(f"its diffuse/sharp intensity at L = 2: {diffuse_share:.3e}")
print(f"|F|^2 change across even peak L = 2: {100*slope:.3f} percent")
print(f"rms thermal displacement (rough): {thermal:.3f} nm")
print(f"thermal intensity loss at 10.1: {100*thermal_loss:.2f} percent")
print("all tests passed")
```

Output:

```
GaN a, c (rough): 0.319, 0.519 nm; u = 0.377
layer spacing d: 0.2595 nm
I1 fault density: 0.050 1/nm = 5.0e+05 1/cm
mean fault separation: 20.0 nm
fault probability per layer e: 0.012975
reversal probability w: 0.987025
rods tested: 49; stacking-independent: 17
roots lambda: 0.980474, -0.993449
correlation lengths (even, odd L): 13.16, 39.48 nm
S at even L: 25.36; at odd L: 228.21
height ratio odd/even: 9.000
S midway between peaks: 0.00986
FWHM even L: 0.15200 1/nm
FWHM odd L: 0.05066 1/nm
intensity share near even L: 0.2500
intensity share near odd L: 0.7500
simulation deviations: -0.81, -2.25 std errors
near-cubic w = 0.01: FWHM in theta 0.02020 rad
cubic side w = 0.1: peak at l = 0.33448
cubic peaks merge at w = 0.41421
fully random w = 0.5: largest S = 3.000
ordered 4H, 240 and 480 layers: S = 135.0, 270.0
coherent length (rough): 1000 nm, 3854 layers
size FWHM of a sharp reflection: 0.00557 1/nm
odd-L FWHM with finite size: 0.05278 1/nm
mosaic tilt FWHM (rough): 0.20 degree
in-plane wave vectors 10, 11: 22.744, 39.393 1/nm
mosaic FWHM along c*, rod 10: 0.07939 1/nm
mosaic FWHM along c*, rod 11: 0.13751 1/nm
odd-L FWHM with mosaic: 0.10989 1/nm
even-L FWHM with mosaic: 0.18762 1/nm
angular streak FWHM at 10.0: 0.3829 degree
assumed I2 density: 0.0050 1/nm
odd-L FWHM with I2: 0.06557 1/nm
even-L FWHM with I2: 0.16712 1/nm
assumed extra spacing at a fault: 0.0005 nm
its FWHM on sharp rod at L = 2: 7.233e-06 1/nm
assumed u in cubic layers: 0.375
its diffuse/sharp intensity at L = 2: 3.883e-07
|F|^2 change across even peak L = 2: 1.272 percent
rms thermal displacement (rough): 0.007 nm
thermal intensity loss at 10.1: 3.20 percent
all tests passed
```
